# What the projection theorem leaves out: elements between j and j±1: verification in Python

```python
"""
Result under test: inside one angular momentum j a vector operator V obeys
    P_j V P_j = J (J.V) P_j / (j(j+1)),   j > 0,
but V also has elements between j and j+-1, which this relation does not give.
For l coupled to spin 1/2 (order l, s; Condon-Shortley phases; hbar = 1):
    <l+1/2,m|Sz|l-1/2,m> = -sqrt((l+1/2)^2 - m^2)/(2l+1).
Symbols: L orbital, S spin, J total angular momentum, P_j projector on j,
zeta spin-orbit constant, Delta = 3 zeta/2 the p3/2-p1/2 splitting,
b = (Bohr magneton)*(field), H = zeta L.S + b (Lz + 2 Sz).
"""
import numpy as np
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

TOL = 1e-11


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


def embed(vector, left, right):
    return np.array([np.kron(np.kron(np.eye(left), c), np.eye(right))
                     for c in vector])


def dot(a, b):
    return sum(x @ y for x, y in zip(a, b))


def cross(a, b):
    return np.array([a[1] @ b[2] - a[2] @ b[1],
                     a[2] @ b[0] - a[0] @ b[2],
                     a[0] @ b[1] - a[1] @ b[0]])


def comm(a, b):
    return a @ b - b @ a


def close(a, b, tol=TOL):
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


# ---- General operator statements: l = 1 with two spins 1/2 ----
orb = embed(spin_matrices(1), 1, 4)
spin_a = embed(spin_matrices(0.5), 3, 2)
spin_b = embed(spin_matrices(0.5), 6, 1)
J = orb + spin_a + spin_b
V = spin_a + 0.7 * cross(orb, spin_b)
J2 = dot(J, J)
JV = dot(J, V)
for i in range(3):
    for k in range(3):
        expected = np.zeros_like(J2)
        if i != k:
            n = 3 - i - k
            sign = 1 if (i + 1) % 3 == k else -1
            expected = 1j * sign * V[n]
        assert close(comm(J[i], V[k]), expected)
W = np.array([comm(J2, c) for c in V])
assert close(W, -2j * cross(J, V) - 2 * V)
assert close(cross(J, cross(J, V)),
             np.array([J[k] @ JV - J2 @ V[k] for k in range(3)])
             + 1j * cross(J, V))
for k in range(3):
    assert close(comm(J2, W[k]),
                 2 * (J2 @ V[k] + V[k] @ J2) - 4 * J[k] @ JV)
values, vectors = np.linalg.eigh(J2)
proj = {}
for j in (0, 1, 2):
    cols = vectors[:, np.abs(values - j * (j + 1)) < 1e-8]
    proj[j] = cols @ cols.conj().T
assert close(sum(proj.values()), np.eye(12))
block_norm = {}
for j1 in proj:
    for j2 in proj:
        blocks = np.array([proj[j1] @ c @ proj[j2] for c in V])
        block_norm[j1, j2] = np.linalg.norm(blocks)
        if j1 == j2 and j1 > 0:
            theorem = np.array([c @ JV @ proj[j1] for c in J])
            assert close(blocks, theorem / (j1 * (j1 + 1)))
        if j1 != j2:
            assert close(proj[j1] @ JV @ proj[j2], 0)
assert block_norm[0, 0] < TOL and block_norm[0, 2] < TOL
assert block_norm[0, 1] > 0.1 and block_norm[1, 2] > 0.1
# j = 1 occurs twice: there J.V is a matrix, not a single number
mean_JV = np.trace(proj[1] @ JV) / np.trace(proj[1])
assert np.linalg.norm(proj[1] @ JV @ proj[1] - mean_JV * proj[1]) > 0.1
# Factorized selection condition, compared with the unfactorized one
for a in range(8):
    for c in range(8):
        x, y = a / 2, c / 2
        p, q = x * (x + 1), y * (y + 1)
        assert abs((p - q)**2 - 2 * (p + q)
                   - ((x - y)**2 - 1) * ((x + y + 1)**2 - 1)) < 1e-9


# ---- Orbital l with spin 1/2: states from Clebsch-Gordan coefficients ----
def coupled_states(l):
    """Vectors labelled (2j, 2m) in the product basis of L and S."""
    states = {}
    for twoj in (2 * l - 1, 2 * l + 1):
        for twom in range(-twoj, twoj + 1, 2):
            vec = np.zeros(2 * (2 * l + 1))
            for i, ml in enumerate(range(l, -l - 1, -1)):
                for k, twos in enumerate((1, -1)):
                    if 2 * ml + twos == twom:
                        vec[2 * i + k] = float(clebsch_gordan(
                            l, Rational(1, 2), Rational(twoj, 2),
                            ml, Rational(twos, 2), Rational(twom, 2)))
            states[twoj, twom] = vec
    return states


for l in (3, 2, 1):          # ends with l = 1, which is used below
    L = embed(spin_matrices(l), 1, 2)
    S = embed(spin_matrices(0.5), 2 * l + 1, 1)
    J = L + S
    J2 = dot(J, J)
    JS = dot(J, S)
    states = coupled_states(l)
    for (twoj, twom), vec in states.items():
        j, m = twoj / 2, twom / 2
        assert close(J2 @ vec, j * (j + 1) * vec)
        assert close(J[2] @ vec, m * vec)
        sign = 1 if twoj > 2 * l else -1
        coeff = (j * (j + 1) + 0.75 - l * (l + 1)) / (2 * j * (j + 1))
        assert close(vec @ JS @ vec / (j * (j + 1)), coeff)
        assert close(vec @ S[2] @ vec, coeff * m)
        assert close(vec @ S[2] @ vec, sign * m / (2 * l + 1))
        if sign < 0:
            upper = states[2 * l + 1, twom]
            element = upper @ S[2] @ vec
            assert close(element,
                         -np.sqrt((l + 0.5)**2 - m**2) / (2 * l + 1))
            assert close(upper @ L[2] @ vec, -element)

low, high = states[1, 1], states[3, 1]
s_low = (low @ S[2] @ low).real
s_high = (high @ S[2] @ high).real
s_off = (high @ S[2] @ low).real
assert close(s_low**2 + s_off**2, 0.25)
pair = np.array([high, low])
s_pair = (pair @ S[2] @ pair.T).real
eig_full = np.linalg.eigvalsh(s_pair)
eig_proj = np.sort(np.diag(s_pair))
assert close(eig_full, [-0.5, 0.5]) and close(eig_proj, [-1 / 6, 1 / 6])

print("p states, m = 1/2, spin in units of hbar")
print(f"<p3/2|Sz|p3/2> = {s_high:.6f} hbar")
print(f"<p1/2|Sz|p1/2> = {s_low:.6f} hbar")
print(f"<p3/2|Sz|p1/2> = {s_off:.6f} hbar")
print(f"Sz^2 in p1/2, path inside p1/2 = {s_low**2:.6f} hbar^2")
print(f"Sz^2 in p1/2, path via p3/2 = {s_off**2:.6f} hbar^2")
print(f"Sz^2 in p1/2, sum = {s_low**2 + s_off**2:.6f} hbar^2")
print(f"eigenvalues of full Sz = {eig_full[0]:.6f}, {eig_full[1]:.6f} hbar")
print(f"eigenvalues, projected = {eig_proj[0]:.6f}, {eig_proj[1]:.6f} hbar")

P = {t: sum(np.outer(v, v) for (a, _), v in states.items() if a == t)
     for t in (1, 3)}
for t in (1, 3):
    other = 4 - t
    inside = sum(np.trace(P[t] @ c @ P[t] @ c) for c in S).real / (t + 1)
    via = sum(np.trace(P[t] @ c @ P[other] @ c) for c in S).real / (t + 1)
    j = t / 2
    assert close(inside, j * (j + 1) / 9) and close(inside + via, 0.75)
    print(f"S^2 in p{t}/2: inside {inside:.6f}, "
          f"via p{other}/2 {via:.6f} hbar^2")

# One reduced number must reproduce every p1/2-p3/2 element of S
spherical = {1: -(S[0] + 1j * S[1]) / np.sqrt(2), 0: S[2],
             -1: (S[0] - 1j * S[1]) / np.sqrt(2)}


def cg_vector(twom, q, twomp):
    return float(clebsch_gordan(Rational(1, 2), 1, Rational(3, 2),
                                Rational(twom, 2), q, Rational(twomp, 2)))


reduced = s_off / cg_vector(1, 0, 1)
for twom in (-1, 1):
    for twomp in (-3, -1, 1, 3):
        for q, op in spherical.items():
            element = states[3, twomp] @ op @ states[1, twom]
            assert close(element, reduced * cg_vector(twom, q, twomp))
assert close(reduced, -1 / np.sqrt(3))
M = L + 2 * S
strength = sum(np.linalg.norm(P[3] @ c @ P[1])**2 for c in M)
assert close(strength, 4 / 3)
print(f"reduced number R = {reduced:.6f} hbar")
print(f"summed |<p3/2|L+2S|p1/2>|^2 = {strength:.6f} hbar^2")

# ---- Zeeman levels: exact against projected ----
zeta = 2.0e-4
Delta = 1.5 * zeta
LS = dot(L, S)
lande = {t: (np.trace(P[t] @ dot(J, M)) / np.trace(P[t])).real
         / (t / 2 * (t / 2 + 1)) for t in (1, 3)}
assert close(lande[3], 4 / 3) and close(lande[1], 2 / 3)
M_projected = sum(lande[t] * J[2] @ P[t] for t in (1, 3))
jz_product = np.diag(J[2]).real


def levels(b, m, moment):
    """Energies and slopes dE/db of the states with given m."""
    idx = np.where(np.abs(jz_product - m) < 1e-9)[0]
    grid = np.ix_(idx, idx)
    energy, vec = np.linalg.eigh((zeta * LS + b * moment)[grid])
    slope = np.diag(vec.conj().T @ moment[grid] @ vec).real
    return energy, slope


for ratio in (0.001, 0.1, 1.0, 3.0, 10.0):
    b = ratio * Delta
    for m in (-0.5, 0.5):
        root = np.sqrt(Delta**2 + 4 * m * b * Delta / 3 + b**2)
        formula = -zeta / 4 + m * b + np.array([-0.5, 0.5]) * root
        assert close(levels(b, m, M[2])[0] / Delta, formula / Delta)
        linear = np.sort([-zeta + lande[1] * m * b,
                          zeta / 2 + lande[3] * m * b])
        assert close(levels(b, m, M_projected)[0] / Delta, linear / Delta)
    for m in (-1.5, 1.5):
        assert close(levels(b, m, M[2])[0] / Delta,
                     (zeta / 2 + lande[3] * m * b) / Delta)

b_small = 1e-3 * Delta
for m in (-0.5, 0.5):
    error = levels(b_small, m, M[2])[0] - levels(b_small, m, M_projected)[0]
    second = 2 * b_small**2 / (9 * Delta) * np.array([-1, 1])
    # the next order is smaller by about b/(3 Delta) = 3.3e-4
    assert np.max(np.abs(error / second - 1)) < 1e-3

print(f"zeta = {zeta:.4e} eV, Delta = {Delta:.4e} eV")
print(f"g(p3/2) = {lande[3]:.6f}, g(p1/2) = {lande[1]:.6f} (no unit)")
for ratio in (0.1, 1.0, 10.0):
    b = ratio * Delta
    exact, slope = levels(b, 0.5, M[2])
    linear, slope_linear = levels(b, 0.5, M_projected)
    print(f"b/Delta = {ratio:.1f}, b = {b:.4e} eV, m = 1/2")
    print(f"  exact levels: {exact[0]:.5e}, {exact[1]:.5e} eV")
    print(f"  projected levels: {linear[0]:.5e}, {linear[1]:.5e} eV")
    print(f"  upper level, exact - projected: {exact[1] - linear[1]:.4e} eV")
    print(f"  second-order estimate: {2 * b**2 / (9 * Delta):.4e} eV")
    print(f"  exact slopes dE/db: {slope[0]:.4f}, {slope[1]:.4f} (no unit)")
    print(f"  projected slopes: {slope_linear[0]:.4f}, "
          f"{slope_linear[1]:.4f} (no unit)")
strong_slopes = levels(1e4 * Delta, 0.5, M[2])[1]
assert close(strong_slopes, [0, 1], 1e-6)

b_cross = 3 * Delta
gap_exact = np.ptp(levels(b_cross, -0.5, M[2])[0])
gap_projected = np.ptp(levels(b_cross, -0.5, M_projected)[0])
assert gap_projected / Delta < 1e-10
assert close(gap_exact / Delta, 2 * np.sqrt(2))
print(f"m = -1/2, false crossing at b = {b_cross:.4e} eV")
print(f"  exact gap there = {gap_exact:.4e} eV")
print(f"  exact gap / Delta = {gap_exact / Delta:.6f} (no unit)")
print("all tests passed")
```

Printed output:

```
p states, m = 1/2, spin in units of hbar
<p3/2|Sz|p3/2> = 0.166667 hbar
<p1/2|Sz|p1/2> = -0.166667 hbar
<p3/2|Sz|p1/2> = -0.471405 hbar
Sz^2 in p1/2, path inside p1/2 = 0.027778 hbar^2
Sz^2 in p1/2, path via p3/2 = 0.222222 hbar^2
Sz^2 in p1/2, sum = 0.250000 hbar^2
eigenvalues of full Sz = -0.500000, 0.500000 hbar
eigenvalues, projected = -0.166667, 0.166667 hbar
S^2 in p1/2: inside 0.083333, via p3/2 0.666667 hbar^2
S^2 in p3/2: inside 0.416667, via p1/2 0.333333 hbar^2
reduced number R = -0.577350 hbar
summed |<p3/2|L+2S|p1/2>|^2 = 1.333333 hbar^2
zeta = 2.0000e-04 eV, Delta = 3.0000e-04 eV
g(p3/2) = 1.333333, g(p1/2) = 0.666667 (no unit)
b/Delta = 0.1, b = 3.0000e-05 eV, m = 1/2
  exact levels: -1.90644e-04, 1.20644e-04 eV
  projected levels: -1.90000e-04, 1.20000e-04 eV
  upper level, exact - projected: 6.4382e-07 eV
  second-order estimate: 6.6667e-07 eV
  exact slopes dE/db: 0.2912, 0.7088 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
b/Delta = 1.0, b = 3.0000e-04 eV, m = 1/2
  exact levels: -1.44949e-04, 3.44949e-04 eV
  projected levels: -1.00000e-04, 3.00000e-04 eV
  upper level, exact - projected: 4.4949e-05 eV
  second-order estimate: 6.6667e-05 eV
  exact slopes dE/db: 0.0918, 0.9082 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
b/Delta = 10.0, b = 3.0000e-03 eV, m = 1/2
  exact levels: -1.06438e-04, 3.00644e-03 eV
  projected levels: 8.00000e-04, 2.10000e-03 eV
  upper level, exact - projected: 9.0644e-04 eV
  second-order estimate: 6.6667e-03 eV
  exact slopes dE/db: 0.0021, 0.9979 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
m = -1/2, false crossing at b = 9.0000e-04 eV
  exact gap there = 8.4853e-04 eV
  exact gap / Delta = 2.828427 (no unit)
all tests passed
```
